# Decay of Thin Silicon Oxide Through Random Voids in Vacuum

When a thin oxide film on silicon is heated in vacuum, it can be lost through voids that open in the film and widen, the oxide at their edges reacting with silicon to form gaseous SiO. If $n$ voids per unit area each have radius $vt$, adding up their areas gives a cleared fraction $\pi nv^2t^2$. This sum counts ground shared by two voids twice. For $n=10^6\ \mathrm{cm^{-2}}$ and $v=10$ nm/s it predicts that the last oxide vanishes after 564 s, when in fact a fraction $e^{-1}\approx0.37$ is left on average if the voids lie at random. An edge speed or an anneal time inferred from the plain sum is wrong accordingly.

## Assumptions and theorem

The reaction is $\mathrm{SiO_2+Si\to2\,SiO}$, with both SiO molecules leaving as gas. The model makes four assumptions.

1. The void centres form a Poisson pattern of mean density $n$: the number of centres in a region of area $B$ is Poisson distributed with mean $nB$, and disjoint regions are independent.
2. All voids are present at $t=0$ with negligible radius, and none are born later.
3. Every void edge advances into the oxide at the same constant speed $v$ in all directions. Cleared ground carries no edge.
4. The film has uniform thickness and is lost only at void edges. The sample is much wider than $vt$, so its borders do not matter.

Let $X(t)$ be the expected fraction of the area still covered by oxide. Since the thickness is uniform, $X$ is also the remaining fraction of the oxide volume, apart from the narrow edge zones.

**Theorem.** Under assumptions 1 to 4,

$$X(t)=e^{-\pi n v^2t^2}.$$

The argument is geometric and holds in any consistent units, atomic units included. It needs two lemmas: one turns moving edges into discs, the other counts centres.

## From moving edges to discs

After two voids merge, their common boundary is no longer a circle. It must be shown that the cleared region is still a union of full discs. The proof is no harder if void $i$ is allowed its own birth time $\tau_i$, which will be useful later; in the theorem all $\tau_i=0$.

**Lemma 1.** At time $t$ the cleared region is, up to a set of zero area, the union of the discs of radius $v(t-\tau_i)$ about the centres $c_i$ of all voids born by then.

*Proof.* An edge that started at $c_i$ has travelled at most $v(t-\tau_i)$, so nothing outside the discs is cleared.

Conversely, take a point $x$ and define the free arrival time of void $i$ at $x$ as

$$T_i(x)=\tau_i+\frac{|x-c_i|}{v}.$$

Let void $c$ have the smallest value, $T_c(x)$. Points where two voids tie lie on curves of zero area and may be left out, so $T_i(x)>T_c(x)$ for every other void. Let $y$ be any point on the straight segment from $c$ to $x$. The triangle inequality gives $|y-c_i|\ge|x-c_i|-|x-y|$, so

$$T_i(y)\ \ge\ T_i(x)-\frac{|x-y|}{v}\ >\ T_c(x)-\frac{|x-y|}{v}\ =\ T_c(y).$$

The last equality holds because $y$ lies on the segment, where $|y-c|=|x-c|-|x-y|$. Hence no other void reaches $y$ before the edge from $c$ does. That edge finds oxide all along its path and arrives at $x$ at time $T_c(x)$. Every point inside at least one disc has therefore been cleared. $\square$

**Remark (unequal speeds).** The last step needs a common speed. A slow void can clear ground that lies between a fast void and the point $x$; the fast edge is then stopped there, and the disc drawn for it overstates what it has cleared. This was tested on 3000 random points among 300 voids, by checking nine positions along the path of the first disc to reach each point. With equal speeds no path was blocked. With half the voids at 5 nm/s and half at 15 nm/s, 3.9 percent of the points had a blocked path. Nine positions can miss a narrow blockage, so the true share for these points may be larger, and it varies from one random pattern to another. It is a share of points, not the error in $X$.

## Counting centres

By Lemma 1, with all $\tau_i=0$, a point survives to time $t$ if and only if no centre lies within $r=vt$ of it.

**Lemma 2.** Let $N$ centres be placed independently and uniformly on a periodic square of area $A$ with side larger than $2r$. A given point survives with probability

$$P_N=\left(1-\frac{\pi r^2}{A}\right)^N .$$

If $N$ is instead Poisson distributed with mean $nA$, the survival probability is $e^{-\pi nr^2}$.

*Proof.* One centre falls within $r$ of the point with probability $\pi r^2/A$ and misses that disc with probability $1-\pi r^2/A$. The centres are independent, so the $N$ factors multiply. For Poisson $N$, average over $N$:

$$\sum_{N=0}^{\infty}e^{-nA}\frac{(nA)^N}{N!}\left(1-\frac{\pi r^2}{A}\right)^N
=e^{-nA}\,e^{\,nA(1-\pi r^2/A)}=e^{-\pi nr^2}.$$

The first equality is the exponential series; in the second, the terms $\mp nA$ cancel. $\square$

**Proof of the theorem.** Let $I(x)=1$ if $x$ is still covered and $0$ otherwise. The covered fraction of an area $A$ is

$$F=\frac1A\int_A I(x)\,d^2x .$$

Its mean is the average of the survival probability over $A$. That probability is the same at every point, so $X=e^{-\pi nr^2}$. Setting $r=vt$ gives the result. $\square$

**Remark (fixed number of voids).** If $N=nA$ is fixed, put $q=\pi nr^2$, so that $\pi r^2/A=q/N$. Expanding the logarithm,

$$\ln P_N=N\ln\left(1-\frac qN\right)=-q-\frac{q^2}{2N}-\dots,$$

which tends to $-q$ as $N$ grows. With $q=\ln2$ and $N=4$, the formula gives $0.4671$ and a simulation $0.4672$, clearly below one half. With $N=100$ it gives $0.4988$.

**Remark (early and late times).** For small $q$, $X=1-q+q^2/2-\dots$. The term $-q$ is the plain sum of areas, and $+q^2/2$ gives back, to leading order, what the sum counted twice. At late times $X$ falls off as a Gaussian in time, because a surviving point needs an empty disc whose area grows as $t^2$. The mean never reaches zero, but a finite sample with at least one void is cleared completely at a finite time, when its most remote point is reached.

## Times, rates and edge length

**Corollary.** The half-time, the time of fastest loss and the mean life of an oxide point are

$$t_{1/2}=\frac1v\sqrt{\frac{\ln2}{\pi n}},\qquad
t_p=\frac{1}{v\sqrt{2\pi n}},\qquad
\bar t=\frac{1}{2v\sqrt n}.$$

*Proof.* The half-time solves $\pi nv^2t^2=\ln2$. For the fastest loss, differentiate twice:

$$\frac{dX}{dt}=-2\pi nv^2t\,X,\qquad
\frac{d^2X}{dt^2}=-2\pi nv^2\left(1-2\pi nv^2t^2\right)X .$$

The second derivative changes from negative to positive at $2\pi nv^2t^2=1$, so $dX/dt$ is most negative there. At that moment $\pi nv^2t^2=1/2$ and $X=e^{-1/2}\approx0.61$, whatever $n$ and $v$ are. Finally, $X(t)$ is the probability that a point lives longer than $t$, and the mean of a positive random time is the integral of this probability:

$$\bar t=\int_0^\infty e^{-\pi nv^2t^2}dt=\frac12\sqrt{\frac{\pi}{\pi nv^2}}=\frac1{2v\sqrt n}.\qquad\square$$

The maximum in the loss rate has a direct meaning. Let $L$ be the length of oxide edge per unit sample area. In a time $dt$ the edges sweep an area $vL\,dt$ per unit area, so $dX/dt=-vL$, and comparison with the derivative above gives

$$L=2\pi nvt\,X .$$

The factor $2\pi nvt$ is the summed circumference of all voids per unit area. The factor $X$ is the chance that a point on a rim has not been swallowed by another void. Growing circumferences win at first, merging wins later, and the loss is fastest where the two balance.

**Remark (reading a measured decay).** Taking logarithms twice,

$$\ln(-\ln X)=\ln(\pi nv^2)+2\ln t .$$

Under assumptions 1 to 4 the plot against $\ln t$ has slope 2, and its intercept yields the product $nv^2$. The intercept is a long extrapolation and is sensitive to small departures. With the values of the worked example below and a straight-line fit from 188 s to 752 s, voids that open 30 s after the assumed time zero give slope 2.19 and an apparent $nv^2$ of about a quarter of the true one, and an initial radius of 100 nm gives slope 1.94 and a value 1.5 times too large. To find $v$, the density $n$ must be counted separately. The slope does not prove that the voids are placed independently: if they came in coincident pairs, the slope would still be 2, with $n$ replaced by $n/2$. Nor does it prove a constant edge speed: voids born at a steady rate with radius proportional to the square root of their age also have a summed area that grows as $t^2$.

## Scatter of a finite spot

The theorem gives a mean. A single spot of finite area deviates from it.

**Proposition 1.** On a periodic square of area $A$ with side larger than $4r$, the covered fraction $F$ has variance

$$\mathrm{Var}\,F=\frac1A\int_0^{2r}\left[e^{-nU(s)}-X^2\right]2\pi s\,ds,$$

$$U(s)=2\pi r^2-2r^2\arccos\frac{s}{2r}+\frac s2\sqrt{4r^2-s^2}.$$

*Proof.* The mean of $F^2$ is the average, over pairs of points, of the probability that both survive. Two points at distance $s$ both survive if no centre lies in the union of the discs of radius $r$ about them. For a union of area $U(s)$ this has probability $e^{-nU(s)}$.

The union is $2\pi r^2$ minus the overlap. The overlap consists of two equal circular segments of half-angle $\theta$, with $\cos\theta=s/2r$, each of area $r^2\theta-r^2\sin\theta\cos\theta$. Inserting $\sin\theta=\sqrt{4r^2-s^2}/2r$ gives the stated $U$. For $s>2r$ the discs are separate, so $U=2\pi r^2$ and $e^{-nU}=X^2$. Subtracting $X^2$, the square of the mean, then leaves the integral up to $2r$. $\square$

For a real spot with borders, the formula is an approximation that requires a width much larger than $r$. In the formula, the standard deviation at fixed $n$ and $r$ falls as the inverse of the width; a real spot follows this only approximately.

## When the assumptions on the voids change

**Proposition 2 (later births).** If voids are also born at random in the remaining oxide, at constant rate $J$ per unit oxide area, then

$$X(t)=\exp\left(-\pi nv^2t^2-\frac{\pi}{3}Jv^2t^3\right).$$

*Proof.* Allow fictitious births in cleared ground too, at the same rate $J$. Suppose one occurs at $y$ at time $\tau$, inside the disc of an earlier void $c$ born at $\tau_c$, so that $|y-c|\le v(\tau-\tau_c)$. Any point $z$ in the fictitious disc at time $t$ obeys

$$|z-c|\le|z-y|+|y-c|\le v(t-\tau)+v(\tau-\tau_c)=v(t-\tau_c).$$

The fictitious disc therefore stays inside the disc of $c$. If $c$ is itself fictitious, the same argument leads back to a real void. The fictitious births change nothing, yet with them the births are a Poisson process uniform over the whole area. A birth at time $\tau$ clears a given point by time $t$ if it lies within $v(t-\tau)$ of it. The mean number of such births is

$$J\int_0^t\pi v^2(t-\tau)^2d\tau=\frac{\pi}{3}Jv^2t^3 .$$

The point survives if this number and the number of initial voids within $vt$ are both zero. The two are independent and Poisson distributed, so their means add in the exponent. $\square$

For $Jt_{1/2}=n$ the exponent at the half-time is $\tfrac43\ln2$ and $X=0.397$. A simulation that forbids births in cleared ground gives $0.402$; the late births have lowered the fraction by about $0.10$.

**Remark (initial radius).** If every void starts with radius $r_0$ and the centres are still Poisson, the disc radius is $r=r_0+vt$ and $X=\exp[-\pi n(r_0+vt)^2]$. The double-logarithmic plot against $\ln t$ then has the local slope $2vt/(r_0+vt)$, which is below 2.

**Remark (pairs and arrays).** Let the voids come in pairs of separation $s<2r$ and random direction, the pairs being Poisson with density $n/2$. A pair spares a given point if its first member lies outside two discs of radius $r$ whose centres are a distance $s$ apart. Their union has area $U(s)$ for every direction, so $X=e^{-(n/2)U(s)}$. In a square array the discs do not overlap until $r$ reaches half the spacing $1/\sqrt n$, and up to then $X=1-\pi nr^2$. At the same $n$, $v$ and $t$, pairing wastes growth on shared ground, while regular order avoids the waste until the discs touch.

## A worked example

Take a 10 nm oxide at 1250 K with $n=10^6\ \mathrm{cm^{-2}}=10^{-8}\ \mathrm{nm^{-2}}$ and $v=10$ nm/s. Then $\pi nv^2=3.14\times10^{-6}\ \mathrm{s^{-2}}$, and

$$t_{1/2}=\sqrt{\frac{0.693}{3.14\times10^{-6}\ \mathrm{s^{-2}}}}\approx470\ \mathrm{s},$$

or 7.8 min. The void radius is then about 4700 nm, far larger than the film thickness, which supports the picture of flat discs. The loss is fastest at 399 s, and the mean life of an oxide point is 500 s. Reaching 1 percent oxide takes 1211 s, since $\ln2$ is replaced by $\ln100$; the last part of the film is slow to go.

Simulated patterns, 600 squares of side 100,000 nm with 100 voids on average, test the law at five times. At the half-time they give $0.5028$ with a standard error of $0.0015$. All five simulated values lie above the formula, by roughly two standard errors. They come from the same patterns, so these are not five independent deviations; all are within the four standard errors allowed. The fitted slope of the double-logarithmic plot is 2.000. The simulated edge length at the half-time, $1.473\times10^{-4}\ \mathrm{nm^{-1}}$, agrees with the formula's $1.476\times10^{-4}\ \mathrm{nm^{-1}}$.

The neglected effects can be compared at a fixed time of 470 s, where the ideal fraction is $0.5$. Each is changed alone.

- An initial radius of 100 nm gives $0.485$.
- Late births with $Jt_{1/2}=0.1\,n$ give $0.489$.
- A sample 5 K hotter gives $0.42$, if $v$ follows an Arrhenius law with an assumed activation energy of 3 eV. The speed rises by a factor $1.117$, which enters the exponent squared.
- Pairs 1000 nm apart give $0.67$, and a square array gives $0.31$.
- A periodic square 100,000 nm wide scatters with a standard deviation of $0.038$, or 7.5 percent of the mean; for a window of that width in a wider film the borders lower this to about $0.037$.

Residual oxygen is a further concern, because it can also react with the open silicon in the voids. The film holds $2.2\times10^{16}$ SiO$_2$ units per cm$^2$, and each unit removed uses one silicon atom. Multiplying by $vL$ gives a silicon demand of $3.3\times10^{13}\ \mathrm{cm^{-2}\,s^{-1}}$ at the half-time. At $10^{-9}$ Torr and a gas temperature of 300 K, O$_2$ arrives at $3.6\times10^{11}\ \mathrm{cm^{-2}\,s^{-1}}$. Half the area is open silicon, and each molecule can remove at most two silicon atoms as SiO, so at the half-time oxygen takes at most 1.1 percent of the silicon that the oxide removal uses. The share grows later, as edges disappear and more silicon lies open: when 1 percent of the oxide is left, the same estimate gives about 42 percent. The bound also scales with pressure: at $10^{-7}$ Torr it would slightly exceed the demand already at the half-time, and this estimate would no longer justify neglecting the gas. The estimate covers O$_2$ only; at 1250 K the open silicon also sublimes, at a rate that a rough thermochemical estimate puts at the same order as the oxygen bound at $10^{-9}$ Torr.

The parameters are round values chosen for illustration; they are not measurements. Void density depends on how the film was prepared, and edge speed depends strongly on temperature, so both can differ widely from the values used here. The opening of all voids at $t=0$ and the constant edge speed are assumptions, not derived results; a film whose voids appear after a delay, or whose edge speed changes with void size, does not follow the $t^2$ exponent, so the radius should be followed in time before the law is applied. Independent placement can fail in a real film, because voids that start at defects or contamination inherit the pattern of those sites. The pair and array cases show what is at stake: at the same density, speed and time, the remaining fraction moves from $0.5$ to $0.67$ or $0.31$. A count of voids alone therefore does not fix the decay; their positions should be examined as well. Most of the values quoted are listed in the numerical output below.

## Computed results

```
void density n = 1.0e+06 cm^-2
edge speed v = 10.0 nm/s
oxide thickness = 10.0 nm
anneal temperature = 1250 K
pi n v^2 = 3.1416e-06 s^-2
half-time = 469.7 s = 7.83 min
void radius at half-time = 4697 nm
time of fastest loss = 398.9 s (search: 398.9 s)
fraction at fastest loss = 0.6065
time to 1 percent oxide = 1211 s
mean life of a point = 500.0 s (sim: 502.0 s)
time (s), fraction by formula, simulated, standard error:
   187.9  0.8950  0.8959  0.0004
   328.8  0.7120  0.7139  0.0010
   469.7  0.5000  0.5028  0.0015
   610.6  0.3099  0.3129  0.0017
   751.5  0.1696  0.1718  0.0015
simulated slope of ln(-ln X) against ln t = 2.000
edge length per area at half-time = 1.476e-04 nm^-1
  simulated = 1.473e-04 nm^-1
fraction, 4 voids, summed disc share ln2 = 0.4671
  simulated = 0.4672
fraction, fixed count of 100 voids = 0.4988
blocked paths, equal speeds = 0.00 percent
blocked paths, speeds 5 and 15 nm/s = 3.90 percent
late births, J t_half = n: formula 0.3969
  simulated = 0.4022
Neglected effects, at the ideal half-time (ideal fraction 0.5):
spot width = 100000 nm
  scatter of fraction = 0.0377 (sim: 0.0370)
start radius 100 nm: fraction 0.4853
  simulated = 0.4867
late births 10 percent of n: fraction 0.4886
assumed activation energy of v = 3.0 eV
5 K hotter: speed ratio 1.1173
  fraction = 0.4209
pairs 1000 nm apart: fraction 0.6747
  simulated = 0.6765
square array: fraction 0.3068
SiO2 units in film = 2.21e+16 cm^-2
Si used by oxide removal = 3.25e+13 cm^-2 s^-1
O2 pressure = 1e-09 Torr, gas at 300 K
O2 arrival flux = 3.59e+11 cm^-2 s^-1
Si taken by O2 / Si used, at most = 1.10 percent
```
